\section*{Hall Integers of the Hofstadter Lattice near One-Third Flux}

\section{Problem}

Electrons of charge $-e$ and one spin species move on an infinite square lattice of period $a$. They do not interact, and they hop between nearest neighbours with amplitude $-t$, where $t>0$. A uniform field $B$ points along $+z$. The flux per cell, in flux quanta, is
\begin{equation}
\phi=\frac{eBa^2}{h}.
\end{equation}
Let $n$ be the number of electrons per cell at zero temperature. For a chemical potential $\mu$ held fixed in a gap, define the Hall integer and the Hall conductance by
\begin{equation}
C=\left(\frac{\partial n}{\partial\phi}\right)_{\mu},\qquad j_x=\sigma_{xy}E_y .
\end{equation}

(a) Find the bands and gaps at $\phi=1/3$. (b) Find $C$ and $\sigma_{xy}$ in each gap. (c) Evaluate the field, the gap and the slope of density against field for a square superlattice of period 20 nm on a GaAs-like electron layer.

\section{A tempting solution}

At $\phi=1/3$ the Hamiltonian repeats after three cells, so there are three bands, each holding $1/3$ electron per cell. The gaps therefore lie at $n=1/3$ and $n=2/3$. In crossed fields a charge drifts with $v_x=E_y/B$, so the charge density $\rho=-en/a^2$ carries
\begin{equation}
\sigma_{xy}=\frac{\rho}{B}=-\frac{en}{a^2B}=-\frac{e^2}{h}\,\frac{n}{\phi}.
\end{equation}
The Hall integer appears to be $n/\phi$, which is $1$ in the lower gap and $2$ in the upper. Each filled band seems to add one unit, as filled Landau levels do.

\section{The fault}

The drift velocity follows from balancing the electric force against the magnetic force. On a lattice the periodic potential also exerts a force, and its average over the electrons need not vanish. The ratio $n/\phi$ then has no claim to be the slope $\partial n/\partial\phi$. The two agree if the line $n(\phi)$ passes through the origin, but a lattice permits an offset:
\begin{equation}
n=s+C\phi ,\qquad s,\,C\ \text{integers}. \label{line}
\end{equation}
This form is derived below. At $\phi=1/3$, with $r$ filled bands, it says $r=3s+C$. The filling at one field thus fixes $C$ only up to multiples of three. For $r=2$, both $(s,C)=(0,2)$ and $(1,-1)$ are allowed. The filling at a second field can choose between them.

\section{Bands at one-third flux}

In the algebra of this section $\hbar=e=m_e=1$, so $\phi=Ba^2/2\pi$. Take $\mathbf A=(0,Bx,0)$. A hop acquires the phase $-\int\mathbf A\cdot d\mathbf l$ for charge $-1$. At $x=ma$ a hop in the $+y$ direction has phase $-Bma^2=-2\pi\phi m$. The amplitude $\psi_{m,l}$ on site $(m,l)$ obeys
\begin{align}
E\psi_{m,l}=&-t(\psi_{m+1,l}+\psi_{m-1,l})\nonumber\\
&-t\left(e^{-2\pi i\phi m}\psi_{m,l-1}+e^{2\pi i\phi m}\psi_{m,l+1}\right).
\end{align}
Put $\psi_{m,l}=e^{ik_xm+ik_yl}u_m$, with momenta in units of $1/a$. The last bracket becomes a cosine:
\begin{equation}
Eu_m=-t(e^{ik_x}u_{m+1}+e^{-ik_x}u_{m-1})-2t\cos(k_y+2\pi\phi m)\,u_m .
\end{equation}

For $\phi=1/3$ the $u_m$ have period three. Measure energy in units of $t$, and write $z=e^{ik_x}$ and $d_m=-2\cos(k_y+2\pi m/3)$. Then
\begin{equation}
H=\begin{pmatrix}d_0&-z&-z^*\\-z^*&d_1&-z\\-z&-z^*&d_2\end{pmatrix}.
\end{equation}
The three cosines sum to zero and their squares sum to $3/2$. Hence $\sum d_m=0$, $\sum d_m^2=6$, and
\begin{equation}
\sum_{m<n}d_md_n=\tfrac12\Big[\big(\textstyle\sum d_m\big)^2-\sum d_m^2\Big]=-3 .
\end{equation}
The three off-diagonal pairs, each of squared modulus one, subtract another $3$, so the coefficient of $E$ in $\det(E-H)$ is $-6$. The product of the cosines is $\tfrac14\cos3k_y$, which gives
\begin{equation}
\det H=d_0d_1d_2-\sum d_m-z^3-z^{*3}=-2\cos3k_y-2\cos3k_x .
\end{equation}
The energies therefore satisfy
\begin{equation}
E^3-6E+2(\cos3k_x+\cos3k_y)=0. \label{cubic}
\end{equation}

The function $E^3-6E$ turns at $E=\mp\sqrt2$, where it equals $\pm4\sqrt2$. The momentum term stays between $-4$ and $4$, so there is one root on each monotonic branch, and every band edge occurs where this term is $\pm4$. There the cubic factorizes:
\begin{align}
E^3-6E+4&=(E-2)(E^2+2E-2),\\
E^3-6E-4&=(E+2)(E^2-2E-2).
\end{align}
The roots are $2,\,-1\pm\sqrt3$ and $-2,\,1\pm\sqrt3$. In order, the bands run from $-2.732t$ to $-2t$, from $-0.732t$ to $0.732t$, and from $2t$ to $2.732t$. The gaps are
\begin{equation}
(-2t,\,(1-\sqrt3)t)\quad\text{and}\quad((\sqrt3-1)t,\,2t),
\end{equation}
each of width $(3-\sqrt3)t=1.268t$. The middle of the lower one is $\mu_0=-(1+\sqrt3)t/2=-1.366t$.

\section{From density to Hall conductance}

Return to ordinary units and change $B$ slowly in a large region whose interior has $\mu$ in a gap. At zero temperature $\sigma_{xx}=0$, and the fourfold symmetry gives $\sigma_{yx}=-\sigma_{xy}$. Then $j_x=\sigma_{xy}E_y$ and $j_y=-\sigma_{xy}E_x$. Continuity and Faraday's law give
\begin{align}
\frac{\partial\rho}{\partial t'}&=-\nabla\cdot\mathbf j
=-\sigma_{xy}\left(\frac{\partial E_y}{\partial x}-\frac{\partial E_x}{\partial y}\right)
=\sigma_{xy}\frac{\partial B}{\partial t'} ,
\end{align}
where $t'$ is time. The charge enters through the boundary of the region, and the states below the gap stay filled. This is the Streda relation:
\begin{equation}
\sigma_{xy}=\left(\frac{\partial\rho}{\partial B}\right)_\mu
=-\frac{e}{a^2}\frac{\partial n}{\partial\phi}\frac{\partial\phi}{\partial B}
=-\frac{e}{a^2}\,C\,\frac{ea^2}{h}=-C\frac{e^2}{h}. \label{streda}
\end{equation}
The minus sign comes from the electron charge. In atomic units $\sigma_{xy}=-C/2\pi$.

\section{Why the slope is an integer}

\subsection{The gap survives a small change of field}

Let $G=(\mu_0-H)^{-1}$ at $\phi=1/3$, and add flux $\delta$ per cell. Each hop from $\mathbf r'$ to $\mathbf r$ gains a phase $\theta(\mathbf r,\mathbf r')$, the straight-line integral of the added vector potential. Try $\tilde G(\mathbf r,\mathbf r')=e^{i\theta(\mathbf r,\mathbf r')}G(\mathbf r,\mathbf r')$ as the new inverse. In the product $(\mu_0-H_\delta)\tilde G$ the phases of the two legs $\mathbf r'\to\mathbf r''\to\mathbf r$ differ from the direct phase $\theta(\mathbf r,\mathbf r')$ by an angle $\alpha$, which is $2\pi\delta$ times the area of the triangle in cells. Replacing $e^{i\alpha}$ by $1$ would give the identity. Thus
\begin{equation}
(\mu_0-H_\delta)\tilde G=1+T,
\end{equation}
where $T$ contains the factors $e^{i\alpha}-1$, and $|e^{i\alpha}-1|\le|\alpha|$.

Let $\mathbf d=\mathbf r''-\mathbf r'$ in units of $a$. For a hop along $x$ the triangle has area $|d_y|/2$, so $|\alpha|=\pi|\delta||d_y|$; for a hop along $y$ it is $\pi|\delta||d_x|$. There are two hops of each kind. Magnetic translations make $|G|$ a function of $\mathbf d$ alone, so all row and column sums of $|T|$ obey the same bound, and so does the norm:
\begin{equation}
\|T\|\le K|\delta|,\qquad K=2\pi t\sum_{\mathbf d}|G(\mathbf d)|\,(|d_x|+|d_y|).
\end{equation}
If $K|\delta|<1$, then $1+T$ is invertible and $\mu_0-H_\delta$ has a bounded right inverse. Since $H_\delta$ is Hermitian, $\mu_0$ is then outside its spectrum. Inverting $\mu_0-H$ numerically on a periodic lattice of $90\times90$ sites gives $K=158$; a $60\times60$ lattice gives the same value to these digits. The gap therefore stays open at $\mu_0$ for $|\delta|<0.0063$.

\subsection{Smoothness and rational fluxes}

The density is the contour integral of $G_\zeta(\mathbf r,\mathbf r)/2\pi i$ over complex energy $\zeta$ around the occupied levels. The contour keeps a finite distance from the spectrum, so $G_\zeta$ decays exponentially with separation and the construction above holds along it. Expanding $\tilde G(1+T)^{-1}$ leaves only phases of closed paths on the diagonal, which are smooth in $\delta$. Hence
\begin{equation}
n(\phi+\delta)=n(\phi)+n_1(\phi)\delta+O(\delta^2),
\end{equation}
with a uniform bound on the remainder in any closed interval inside the window. Writing the same expansion from $\phi+\delta$ back to $\phi$ and adding the two gives $n_1(\phi+\delta)-n_1(\phi)=O(\delta)$. The derivative $n_1$ is continuous.

At $\phi=p/q$ in lowest terms there are $q$ bands, counted with any that touch, each holding $1/q$ electron per cell. In a gap $n=r/q$ with integer $r$. Choose $p'/q'$ with $p'q-pq'=\pm1$. Then
\begin{equation}
\frac{r'/q'-r/q}{p'/q'-p/q}=\frac{r'q-rq'}{p'q-pq'} \label{farey}
\end{equation}
is an integer. Replacing $(p',q')$ by $(p'+jp,\,q'+jq)$ preserves the condition and brings the second flux as close to $p/q$ as desired. The derivative is a limit of integers, hence an integer, at every rational flux in the window. Being continuous, it is constant. This gives $n=s+C\phi$. Moreover $sq=r-pC$ is an integer for every such $q$; two neighbouring fractions have denominators without a common factor, so $s$ itself is an integer. Equation (\ref{line}) is established in the window.

\section{Assigning the integers}

The fractions $p/(3p\pm1)$ are neighbours of $1/3$ in the sense of Eq.~(\ref{farey}). Diagonalizing the $q\times q$ Harper matrix and counting levels below $\mu_0$ and $-\mu_0$ gives

\begin{center}
\begin{tabular}{ccc}
$\phi$ & below lower gap & below upper gap\\
$5/16$ & 5 & 11\\
$20/61$ & 20 & 41\\
$20/59$ & 20 & 39
\end{tabular}
\end{center}

The flux $20/61$ differs from $1/3$ by $1/183=0.0055$, which is inside the window. With $r=1$ and $r=2$ at $\phi=1/3$, Eq.~(\ref{farey}) yields
\begin{align}
C_{\rm lower}&=\frac{20\cdot3-1\cdot61}{20\cdot3-1\cdot61}=\frac{-1}{-1}=+1,\\
C_{\rm upper}&=\frac{41\cdot3-2\cdot61}{20\cdot3-1\cdot61}=\frac{+1}{-1}=-1 .
\end{align}
Thus $n=\phi$ in the lower gap and $n=1-\phi$ in the upper. From Eq.~(\ref{streda}), $\sigma_{xy}=-e^2/h$ and $+e^2/h$ respectively. The tempting answer $n=2\phi$ would put 10 levels below the upper gap at $\phi=5/16$; there are 11.

The opposite signs also follow from symmetry. Changing the sign of $\psi_{m,l}$ on sites with odd $m+l$ reverses every hop and maps $H$ to $-H$ at the same flux. States below $-\mu$ are matched with states above $\mu$, so $n(-\mu)=1-n(\mu)$ and the slopes are opposite. In the upper gap the density of empty states is $1-n=\phi$. The drift formula works there if it is applied to these holes, with charge $+e$. By subtraction, the three bands contribute $+1$, $-2$ and $+1$ to $C$; they sum to zero because the full lattice has $n=1$ at every field.

Two other calculations give the same assignment. On an open lattice of $31\times31$ sites, the density at the central site, computed at $\phi=1/3\pm0.01$, has slopes $+1.000$ and $-1.000$. For the current itself, the filled bands were evolved in time at $12\times12$ momenta while a smooth force moved $k_y$ by $0.3$ during a time $60\hbar/t$, in 500 steps. The charge carried along $x$ gives $\sigma_{xy}=-0.995$ and $+0.995$ in units of $e^2/h$. This confirms the signs without the Streda relation. The shortfall of $0.5\%$ comes from the finite time step: doubling the number of steps reduces it to $0.12\%$, while a finer momentum mesh leaves it unchanged.

\section{A second flux by hand}

At $\phi=1/4$ the diagonal entries are $-2(c,-s',-c,s')$, with $c=\cos k_y$ and $s'=\sin k_y$. Opposite entries cancel in pairs, which removes the $E^3$ and $E$ terms. The squares sum to $8$, so the $E^2$ coefficient is $-8/2-4=-8$. In the determinant, the diagonal product is $16c^2s'^2=2-2\cos4k_y$, the two pairings of bonds add $2$, the two closed loops add $-2\cos4k_x$, and the mixed terms cancel. Hence
\begin{equation}
E^4-8E^2+4=f,\qquad f=2(\cos4k_x+\cos4k_y),
\end{equation}
or $E^2=4\pm\sqrt{12+f}$. Since $f\ge-4$, the lowest gap extends from $-\sqrt{4+2\sqrt2}\,t=-2.613t$ to $-\sqrt{4-2\sqrt2}\,t=-1.082t$. It contains $\mu_0$ and has $n=1/4$. The slope from $1/3$ to $1/4$ is
\begin{equation}
\frac{1/4-1/3}{1/4-1/3}=1 .
\end{equation}

This short route assumes that the gap stays open between the two fluxes, which lie $1/12$ apart, far outside the guaranteed window. Diagonalization at all 30 fractions from $1/4$ to $5/14$ with denominators from 3 to 30 finds no level closer to $\mu_0$ than $0.28t$. That supports the assumption but does not prove it. If the gap closed on the way, the slopes on the two sides could differ, and the ratio above need not equal either of them.

\section{A superlattice on a GaAs-like layer}

Take $a=20$ nm, effective mass $0.067m_e$, and a potential of 70 meV peak to peak along each axis, proportional to $1-\cos(2\pi x/a)$ and likewise in $y$. The problem without a field separates into two one-dimensional ones. A plane-wave calculation of the lowest band, followed by extraction of its first cosine component, gives $t=0.925$ meV. Raising the cutoff from 5 to 10 reciprocal vectors on each side changes $t$ by about $10^{-13}$ meV. Then
\begin{align}
B_{1/3}&=\frac{h}{3ea^2}=3.446\ \text{T},\\
\Delta&=1.268\times0.925\ \text{meV}=1.17\ \text{meV}.
\end{align}
The densities per spin are $1/(3a^2)=8.33\times10^{10}$ and $2/(3a^2)=1.67\times10^{11}$ cm$^{-2}$.

At $\phi=10/31$ and $10/29$ the fields are 3.335 and 3.565 T, and $\pm\mu_0$ lie in gaps. With $\mu$ fixed, the density in the lower gap rises from $8.065$ to $8.621\times10^{10}$ cm$^{-2}$:
\begin{equation}
\frac{\Delta n_{\rm area}}{\Delta B}=\frac{0.556\times10^{10}}{0.230}
=+2.42\times10^{10}\ \text{cm}^{-2}/\text{T}.
\end{equation}
In the upper gap the density falls from $1.694$ to $1.638\times10^{11}$ cm$^{-2}$, with the opposite slope. Multiplication by $-e$ gives $\sigma_{xy}=-38.7$ and $+38.7\ \mu$S per spin.

How near is this to a device? The mass is a rough GaAs value for the band edge, and $t$ is sensitive to it: a mass of $0.070m_e$ or $0.073m_e$, such as the nonparabolic conduction band could give for confined electrons, lowers $t$ to 0.84 or 0.76 meV and the gaps in proportion. A 20 nm period is ambitious for patterning. The 70 meV modulation is also demanding: a potential of period $a$ imposed at a surface decays with depth $d$ as $e^{-2\pi d/a}$, by a factor of about 23 at 10 nm and more than 500 at 20 nm, so the electron layer would have to be very shallow. Since $B_{1/3}\propto a^{-2}$, an atomic period of 0.4 nm would require $2500$ times the field, about 8600 T. The calculated hopping amplitude to second neighbours along the axes is $+0.052t$, opposite in sign to the nearest-neighbour $-t$; it makes the lower and upper gaps unequal, 1.23 and 1.11 meV, but leaves the level counts at $\phi=1/3$, $10/31$ and $10/29$ unchanged. These gaps use zero-field hoppings and let the field enter only through their phases. Solving the continuum one-electron problem in the field itself, in a basis of Landau levels, gives about 1.3 and 0.9 meV with the same level counts. The lattice model thus gets the integers right but overestimates the upper gap noticeably. The next miniband lies 30 meV higher, against a cyclotron energy of 6 meV. With $|g|=0.44$ the Zeeman splitting is 0.09 meV, so without interactions one $\mu$ can lie in the gaps of both spins, whose slopes then add. At 0.3 K the thermal lower-gap slope, taken between the same two fluxes at fixed $\mu$, remains $1.000$; at 4.2 K it is only $0.50$ in the nearest-neighbour model, or about $0.44$ in the continuum one with $\mu$ at mid-gap ($0.40$ or $0.46$ if $\mu$ is lowered or raised by 0.1 meV), and no longer measures a quantized Hall conductance. Disorder broadening $\hbar/\tau$ equals half the gap at a mobility of about $3\times10^4$ cm$^2$/Vs if the unpatterned mass $0.067m_e$ is used, or $1.6\times10^4$ cm$^2$/Vs with the mass $0.12m_e$ at the bottom of the calculated miniband, so the mobility must be well above this rough limit. The most serious omission is repulsion: with an assumed relative permittivity of 12.9, two point charges on neighbouring sites repel by 5.6 meV, several times the gap, and a metal gate 5 nm away reduces this to 0.6 meV. Spreading each charge over the calculated orbital in a thin layer raises these values to 5.8 and 0.8 meV. All these estimates take the permittivity to be the same everywhere; without a gate, the image charge at a vacuum surface 5 to 10 nm above the layer would raise the point-charge value of 5.6 meV to about 9 to 10 meV. Two electrons of opposite spin on one site repel by about 28 meV in a layer of zero thickness (about 21 meV in a 10 nm well), or 19 meV at zero thickness with the gate, far more than the gap, so the simple addition of the two spins is not assured. The gap energies are thus a one-electron reference, and the effect of interactions on them is not determined here.
